Dear colleague,

Here is a worked problem that shows how to read a pseudorotation barrier from the far-infrared lines of a model of 1,3-dioxolane.

Problem

Five point groups of equal assumed mass m = 15 amu sit at the corners of a regular pentagon, numbered j = 0 to 4 round the ring. Groups 1 and 4 are the oxygens, and group 0 is the CH₂ between them. The motion is restricted to displacements z_j perpendicular to the plane, with overall translation and rotation excluded. The puckering amplitude q, defined by q² = Σ z_j², is held at an assumed q₀ = 40 pm. Each CH₂ carries a fixed charge e_C and each oxygen e_C + δ, with δ ≠ 0. The phase ψ of the pucker, defined below, feels the potential

V = (V₂/2)(1 − cos 2ψ),

with an assumed V₂/hc = 4 cm⁻¹. All results belong to this model, not to the real molecule.

Find (a) the levels and the first four absorption lines for V₂ = 0, (b) the splitting of the first excited level and the line shifts to first order in V₂, and (c) the error you make by extracting V₂ from the spectrum with the first-order formula.

Solution

(a) Put θ_j = 2πj/5. Any five displacements can be expanded in the five orthogonal patterns 1, cos θ_j, sin θ_j, cos 2θ_j and sin 2θ_j. The first is a translation, and the next two are infinitesimal rotations about axes in the plane. Removing these three leaves a combination of the last two, which we write with an amplitude and a phase:

z_j = √(2/5) q cos(ψ + 4πj/5).

Because Σ exp(8πij/5) = 0, the squared cosines and the squared sines of ψ + 4πj/5 each sum to 5/2, and the products of sine and cosine sum to zero. Hence Σ z_j² = q², as required, and the kinetic energy is

T = (m/2) Σ (dz_j/dt)² = (m/2)[(dq/dt)² + q²(dψ/dt)²].

With q = q₀ this describes a plane rotor of moment of inertia mq₀², so

H = −B_p d²/dψ² + V, with B_p = ħ²/(2mq₀²).

The phases ψ and ψ + 2π give the same geometry. For V₂ = 0 the eigenfunctions are therefore exp(ilψ)/√(2π) with integer l, and

E_l = B_p l².

The data give

mq₀² = (2.491 × 10⁻²⁶ kg)(4.00 × 10⁻¹¹ m)² = 3.985 × 10⁻⁴⁷ kg m²,

B_p = (1.055 × 10⁻³⁴ J s)²/(2 × 3.985 × 10⁻⁴⁷ kg m²) = 1.395 × 10⁻²² J,

B_p/hc = 7.024 cm⁻¹.

The in-plane dipole is constant in this model. Since Σ z_j = 0, the perpendicular component is

μ_z = δ(z₁ + z₄) = 2√(2/5) δ q₀ cos(4π/5) cos ψ.

The factor cos ψ changes l by ±1. Labelling each level by l ≥ 0, we find absorption l → l + 1 at

ΔE = B_p[(l + 1)² − l²] = B_p(2l + 1).

The first four lines lie at 7.02, 21.07, 35.12 and 49.17 cm⁻¹.

(b) Put w = V₂/4 and treat w/B_p = 0.142 as the small parameter. Then

V = 2w − w[exp(2iψ) + exp(−2iψ)].

In the rotor basis its diagonal elements are 2w, and states whose l differ by 2 are coupled by −w. The members of a degenerate pair ±l differ by 2l, so the pair ±1 is the one that splits in first order. Its 2 × 2 block gives

state 1c: cos ψ/√π, with E = B_p + V₂/4,

state 1s: sin ψ/√π, with E = B_p + 3V₂/4.

The splitting is V₂/2, or 2.000 cm⁻¹. Every other level rises by 2w.

For each l ≥ 1 use likewise the states cos lψ/√π (type c) and sin lψ/√π (type s), and count the ground state as type c. Both V and μ_z are even in ψ, so neither connects c with s, and 0 → 1s is forbidden. The lowest line thus stays single and moves to B_p − w. The second becomes a doublet, with 1s → 2s at 3B_p − w and 1c → 2c at 3B_p + w. Both components are allowed, since cos ψ has the matrix element 1/2 for each between the unperturbed states. The higher lines of (a) do not move in this order.

(c) In the c, s basis, V couples 0 to 2c by −√2 w, and l to l + 2 of the same type by −w for l ≥ 1. The second-order shift of a state n is Σ |V_kn|²/(E_n − E_k), summed over the other states k of its type with unperturbed energies. In units of w²/B_p the shifts are

state 0: −2/4 = −1/2,

states 1c and 1s: −1/8,

state 2s: −1/12,

state 2c: 2/4 − 1/12 = 5/12.

The three lines become

0 → 1c: B_p − w + 3w²/(8B_p),

1s → 2s: 3B_p − w + w²/(24B_p),

1c → 2c: 3B_p + w + 13w²/(24B_p).

Their wavenumbers in cm⁻¹ follow, together with those from a numerical diagonalisation of H in the rotor states l = −10 to 10.

Line: first order; second order; diagonalisation

0 → 1c: 6.024; 6.077; 6.078

1s → 2s: 20.072; 20.078; 20.078

1c → 2c: 22.072; 22.149; 22.149

Through second order the doublet separation is

D = V₂/2 + V₂²/(32B_p), so D/hc = 2.071 cm⁻¹.

The added term is the splitting of the upper level, l = 2. If you take twice the separation as the barrier, you obtain 4.14 cm⁻¹ in place of 4 cm⁻¹, too high by the fraction V₂/(16B_p), here 3.6 percent.

Best regards